# Extracting k·p parameters from arbitrary degenerate eigenvectors, with bracketed band sums: a numerical check

```python
"""k.p parameters from momentum matrices of arbitrary degenerate eigenvectors.

Result under test: for a level with eigenvectors C and representation matrices
D(g) = C^+ g C, the group average U ~ sum_g D(g) X S(g)^+ is the unitary that
takes C to a basis with real orthogonal standard matrices S(g); time reversal fixes its phase
up to a sign. Momentum matrices in that basis give the k.p parameters, whose
sums over all bands equal the band curvatures; truncated curvature sums have brackets.
Symbols: T = hbar^2/2m (eV nm^2), kappa = p/hbar (1/nm), P = 2T|<S|kappa_x|X>|,
E_P = P^2/T, L, M, N = valence parameters in units of T, Td = point group.
The crystal is a spinless zinc-blende model with a local potential.
"""
import itertools
import numpy as np
from scipy import constants as const

T = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
LATTICE = 0.60                                   # nm
# squared length of G in (2 pi/a)^2: (symmetric, antisymmetric) part in eV
FORM = {3: (-3.1, 0.9), 4: (0.0, 0.7), 8: (0.1, 0.0), 11: (0.8, 0.1)}
CUT, CUT_LARGE = 44, 68
rng = np.random.default_rng(7)


def crystal(cut):
    """Plane-wave indices, wave vectors and Hamiltonian at k = 0."""
    m = int(np.sqrt(cut))
    hkl = np.array([v for v in itertools.product(range(-m, m + 1), repeat=3)
                    if len({x % 2 for x in v}) == 1
                    and sum(x * x for x in v) <= cut])
    diff = hkl[:, None] - hkl[None]
    norm = (diff**2).sum(-1)
    phase = np.exp(-0.5j * np.pi * diff.sum(-1))
    ham = np.zeros(norm.shape, complex)
    for shell, (sym, anti) in FORM.items():
        ham += (norm == shell) * ((sym + anti) / 2 + (sym - anti) / 2 * phase)
    g = 2 * np.pi / LATTICE * hkl
    return hkl, g, ham + np.diag(T * (g**2).sum(1))


hkl, gvec, H0 = crystal(CUT)
E, vecs = np.linalg.eigh(H0)
nbasis = len(E)
index = {tuple(v): i for i, v in enumerate(hkl)}
reverse = np.array([index[tuple(-v)] for v in hkl])

# Td: signed permutations whose signs multiply to +1
group = [np.diag(s) @ np.eye(3, dtype=int)[list(p)]
         for p in itertools.permutations(range(3))
         for s in itertools.product([1, -1], repeat=3) if np.prod(s) == 1]
targets = [np.array([index[tuple(v)] for v in hkl @ g.T]) for g in group]
vector_rep = np.array(group, float)
parity = np.array([round(np.linalg.det(g)) for g in group])
trivial_rep = np.ones((24, 1, 1))
trace = np.array([np.trace(g) for g in group])
characters = {"G1": np.ones(24), "G2": parity,
              "G12": np.array([np.trace(abs(g)) - 1 for g in group]),
              "G15": trace, "G25": parity * trace}


def representation(C):
    out = []
    for t in targets:
        rotated = np.zeros_like(C)
        rotated[t] = C
        out.append(C.conj().T @ rotated)
    return np.array(out)


def averaged(D, S):
    """Group averages of all matrix units; returns the largest one."""
    W = np.einsum("gia,gjb->abij", D, S.conj()) / len(D)
    W = W.reshape(-1, D.shape[1], S.shape[1])
    return W[np.argmax(np.linalg.norm(W, axis=(1, 2)))]


def standardize(C, S):
    """Return the unitary U for which C U has matrices S and is real in space."""
    U = averaged(representation(C), S)
    U = U * np.sqrt(C.shape[1]) / np.linalg.norm(U)
    B = C @ U
    theta = np.trace(B.conj().T @ B[reverse].conj()) / C.shape[1]
    return U * np.sqrt(theta)


def scramble(C):
    d = C.shape[1]
    q, _ = np.linalg.qr(rng.normal(size=(d, d)) + 1j * rng.normal(size=(d, d)))
    return C @ q


def kappa(left, right):
    return np.array([left.conj().T @ (gvec[:, a:a + 1] * right)
                     for a in range(3)])


# group the bands into levels and label them by their characters
edges = [0] + [i for i in range(1, nbasis) if E[i] - E[i - 1] > 1e-6] + [nbasis]
levels = []
for lo, hi in zip(edges[:-1], edges[1:]):
    chi = np.trace(representation(vecs[:, lo:hi]), axis1=1, axis2=2)
    counts = {n: (c * chi).sum().real / 24 for n, c in characters.items()}
    name = max(counts, key=counts.get)
    assert abs(counts[name] - 1) < 1e-6 and abs(sum(counts.values()) - 1) < 1e-6
    levels.append((lo, hi, name))
assert levels[1] == (1, 4, "G15") and levels[2] == (4, 5, "G1")
Ev, Ec = E[1:4].mean(), E[4]
Eg = Ec - Ev

# the mapping, started from deliberately scrambled eigenvectors
raw = scramble(vecs[:, 1:4])
Sstate = scramble(vecs[:, 4:5])
raw_matrix = 2 * T * kappa(Sstate, raw)[:, 0, :]
U = standardize(raw, vector_rep)
X = raw @ U
Sstate = Sstate @ standardize(Sstate, trivial_rep)
if kappa(Sstate, X)[0, 0, 0].imag < 0:
    Sstate = -Sstate
std_matrix = 2 * T * kappa(Sstate, X)[:, 0, :]
P = std_matrix[0, 0].imag
EP = P**2 / T
D = representation(raw)
residual = abs(D @ U - U @ vector_rep).max()
assert abs(U.conj().T @ U - np.eye(3)).max() < 1e-9 and residual < 1e-9
assert abs(X[reverse].conj() - X).max() < 1e-9
assert abs(std_matrix - 1j * P * np.eye(3)).max() < 1e-8
assert abs(raw_matrix - np.diag(np.diag(raw_matrix))).max() > 0.01
assert abs(kappa(X, X)).max() < 1e-8
# two generators already fix U up to a factor; the wrong irrep gives zero
gens = [np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]]),
        np.array([[0, 1, 0], [-1, 0, 0], [0, 0, -1]])]
rows = []
for gen in gens:
    n = next(i for i, g in enumerate(group) if (g == gen).all())
    rows.append(np.kron(np.eye(3), D[n]) - np.kron(vector_rep[n].T, np.eye(3)))
singular = np.linalg.svd(np.vstack(rows), compute_uv=False)
null_dim = int((singular < 1e-8).sum())
assert null_dim == 1
wrong = np.linalg.norm(averaged(D, parity[:, None, None] * vector_rep))
assert wrong < 1e-9

# next G15 level above the conduction band
lo3, hi3, _ = next(v for v in levels if v[0] > 4 and v[2] == "G15")
X2 = scramble(vecs[:, lo3:hi3])
X2 = X2 @ standardize(X2, vector_rep)
Pprime = 2 * T * kappa(Sstate, X2)[0, 0, 0].imag
between = 2 * T * kappa(X, X2)
Q = between[1, 0, 2].imag
eps = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    eps[perm] = 1
assert abs(between - 1j * Q * eps).max() < 1e-8

# second-order sums
kX, kS = kappa(vecs, X), kappa(vecs, Sstate)
bands = np.arange(nbasis)
not_v = (bands < 1) | (bands > 3)


def lmn(k, mask):
    """L, M, N in units of T from momentum matrices k[axis, band, state]."""
    q = k[:, mask]
    W = 4 * T * np.einsum("ani,bnj,n->abij", q.conj(), q, 1 / (Ev - E[mask]))
    return np.array([1 + W[0, 0, 0, 0].real, 1 + W[1, 1, 0, 0].real,
                     (W[0, 1, 0, 1] + W[1, 0, 0, 1]).real])


def inv_mass(mask, axis=0):
    w = abs(kS[axis, mask, 0])**2
    return 1 + 4 * T * (w / (Ec - E[mask])).sum()


L, M, N = lmn(kX, not_v)
L_raw, M_raw, N_raw = lmn(kappa(vecs, raw), not_v)
inv_m = inv_mass(bands != 4)


def bands_at(k):
    H = H0 + np.diag(T * (2 * gvec @ k + k @ k))
    return np.linalg.eigvalsh(H)[1:5]


def curvature(direction, h=0.01):
    """Quadratic coefficients of bands 2 to 5 in units of T, by differences."""
    u = np.array(direction, float) / np.linalg.norm(direction)
    base = np.array([Ev, Ev, Ev, Ec])
    e1, e2 = bands_at(h * u) - base, bands_at(2 * h * u) - base
    return (16 * e1 - e2) / (12 * h * h * T)


def valence_form(direction):
    u = np.array(direction, float) / np.linalg.norm(direction)
    A = N * np.outer(u, u)
    A[np.diag_indices(3)] = L * u**2 + M * (1 - u**2)
    return np.linalg.eigvalsh(A)


fd_inv_m = curvature([1, 0, 0])[3]
for direction in ([1, 0, 0], [1, 1, 1], [0.3, 0.5, 0.9]):
    c = curvature(direction)
    assert np.allclose(c[:3], valence_form(direction), rtol=2e-5, atol=2e-5)
    assert abs(c[3] / inv_m - 1) < 2e-5

# basis-free strengths of the levels, by irrep
share = dict.fromkeys(characters, 0.0)
for lo, hi, name in levels:
    if lo != 1:
        strength = (abs(kX[:, lo:hi])**2).sum()
        share[name] += 4 * T * strength / (Ev - E[lo:hi].mean())
F, G = share["G1"] / 3, share["G12"] / 6
H1, H2 = share["G15"] / 6, share["G25"] / 6
assert np.allclose([L, M, N], [1 + F + 2 * G, 1 + H1 + H2, F - G + H1 - H2],
                   atol=1e-7)
assert abs(share["G2"]) < 1e-9

# four-band model: conduction state and valence triplet kept, the rest folded
far = (bands < 1) | (bands > 4)
Lp, Mp, Np = T * lmn(kX, far)
Ap = T * inv_mass(far)
mean_inv = 0.5 * (1 / (Ec - E[far]) + 1 / (Ev - E[far]))
Bp = 4 * T**2 * ((kS[1, far, 0].conj() * kX[2, far, 0]
                  + kS[2, far, 0].conj() * kX[1, far, 0]) * mean_inv).sum().real


def kane4(k):
    H, k2 = np.zeros((4, 4), complex), k @ k
    H[0, 0] = Ec + Ap * k2
    for i in range(3):
        j, l = (i + 1) % 3, (i + 2) % 3
        H[0, 1 + i] = 1j * P * k[i] + Bp * k[j] * k[l]
        H[1 + i, 0] = H[0, 1 + i].conj()
        H[1 + i, 1 + i] = Ev + Lp * k[i]**2 + Mp * (k2 - k[i]**2)
        H[1 + j, 1 + l] = H[1 + l, 1 + j] = Np * k[j] * k[l]
    return H


def kane_error(k):
    return abs(np.linalg.eigvalsh(kane4(k)) - bands_at(k)).max()


unit = np.array([0.3, 0.5, 0.9]) / np.linalg.norm([0.3, 0.5, 0.9])
order = np.log2(kane_error(0.1 * unit) / kane_error(0.05 * unit))
assert abs(order - 4) < 0.3
assert abs(Ap / T + EP / Eg - inv_m) < 1e-7


def bracket(psi, energy, axis, n):
    """Bounds on 1 + 4T sum over all bands, using only the lowest n bands."""
    q = (gvec @ axis) * psi
    w = abs(vecs[:, :n].conj().T @ q)**2
    gap = E[:n] - energy
    S0 = np.vdot(q, q).real - w.sum()
    S1 = np.vdot(q, H0 @ q - energy * q).real - (w * gap).sum()
    use = abs(gap) > 1e-6
    part = -(w[use] / gap[use]).sum()
    return (1 + 4 * T * (part - S0 / gap[-1]), 1 + 4 * T * (part - S0**2 / S1))


table = []
ex, diag = np.array([1.0, 0, 0]), np.ones(3) / np.sqrt(3)
for wanted in (8, 20, 40, 80, 160):
    n = next(hi for _, hi, _ in levels if hi >= wanted)
    cases = [(Sstate[:, 0], Ec, ex, inv_m), (X[:, 0], Ev, ex, L),
             (X @ diag, Ev, diag, (L + 2 * M + 2 * N) / 3)]
    for psi, energy, axis, full in cases:
        low, high = bracket(psi, energy, axis, n)
        assert low - 1e-9 <= full <= high + 1e-9
    low, high = bracket(*cases[0][:3], n)
    part = inv_mass((bands < n) & (bands != 4))
    table.append((n, E[n - 1] - Ev, part, low, high,
                  *lmn(kX, not_v & (bands < n))))
assert abs(table[-1][2] - inv_m) < abs(table[0][2] - inv_m)

# dropping one member of the upper triplet spoils the cubic symmetry
below = inv_mass((bands < lo3) & (bands != 4))
kept = 4 * T * abs(kappa(X2[:, :2], Sstate)[:, :, 0])**2 / (Ec - E[lo3])
cut_x, cut_z = below + kept[0].sum(), below + kept[2].sum()
assert abs(cut_x - cut_z) > 1e-3

# larger plane-wave set: a separate convergence question
_, g_big, H_big = crystal(CUT_LARGE)
E_big, v_big = np.linalg.eigh(H_big)
q_big = abs(v_big.conj().T @ (g_big[:, 0] * v_big[:, 4]))**2
others = np.arange(len(E_big)) != 4
inv_big = 1 + 4 * T * (q_big[others] / (E_big[4] - E_big[others])).sum()
Eg_big = E_big[4] - E_big[1:4].mean()
assert abs(inv_big / inv_m - 1) < 0.01

# neglected effects; the two inputs are rough values for the InP regime
DELTA, GAP_SHIFT, DENSITY = 0.10, 0.07, 1e18      # eV, eV, 1/cm^3
inv_so = Ap / T + EP / 3 * (2 / (Eg - DELTA / 3) + 1 / (Eg + 2 * DELTA / 3))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = np.zeros((8, 8), complex)
for a in range(3):
    j, l = (a + 1) % 3, (a + 2) % 3
    ang = np.zeros((4, 4), complex)
    ang[1 + j, 1 + l], ang[1 + l, 1 + j] = -1j, 1j
    spin_orbit += DELTA / 3 * np.kron(ang, pauli[a])


def conduction8(k):
    H = np.kron(kane4(np.array([k, 0.0, 0.0])), np.eye(2)) + spin_orbit
    return np.linalg.eigvalsh(H)[6:].mean() - Ec


fd_so = (16 * conduction8(0.01) - conduction8(0.02)) / (12 * 0.01**2 * T)
assert abs(fd_so / inv_so - 1) < 2e-5
inv_hot = Ap / T + EP / (Eg - GAP_SHIFT)
kF = (3 * np.pi**2 * DENSITY * 1e-21)**(1 / 3)
parabolic = T * inv_m * kF**2
full100 = bands_at(kF * ex)[3] - Ec
full111 = bands_at(kF * diag)[3] - Ec

print(f"hbar^2/2m = {T:.6f} eV nm^2; lattice constant = {LATTICE:.2f} nm")
for shell, (sym, anti) in FORM.items():
    print(f"form factors |G|^2={shell}: sym {sym:.1f} eV, antisym {anti:.1f} eV")
print(f"plane waves = {nbasis}, cutoff {CUT} (2pi/a)^2 = "
      f"{T * CUT * (2 * np.pi / LATTICE)**2:.1f} eV")
print("lowest levels (eV from valence top):",
      ", ".join(f"{n} {E[lo] - Ev:.3f}" for lo, hi, n in levels[:7]))
print(f"gap = {Eg:.4f} eV")
print("scrambled |2T<S|kappa_a|n>| in eV nm, rows a = x, y, z:")
for row in abs(raw_matrix):
    print("  " + "  ".join(f"{v:.4f}" for v in row))
print("standardized Im 2T<S|kappa_a|X_i> in eV nm:")
for row in std_matrix.imag:
    print("  " + "  ".join(f"{v + 0.0:.4f}" for v in np.round(row, 8)))
print(f"largest intertwining residual = {residual:.1e}")
print(f"null-space dimension = {null_dim}; wrong-irrep norm = {wrong:.1e}")
print(f"P = {P:.4f} eV nm, E_P = {EP:.3f} eV")
print(f"upper triplet: |P'| = {abs(Pprime):.4f}, |Q| = {abs(Q):.4f} eV nm")
print(f"m/m* from sum = {inv_m:.6f}, from curvature = {fd_inv_m:.6f}")
print(f"m*/m = {1 / inv_m:.5f}")
print(f"L, M, N (hbar^2/2m) = {L:.4f}, {M:.4f}, {N:.4f}")
print(f"same from scrambled basis = {L_raw:.4f}, {M_raw:.4f}, {N_raw:.4f}")
print(f"F, G, H1, H2 (hbar^2/2m) = {F:.4f}, {G:.4f}, {H1:.4f}, {H2:.4f}")
print(f"gamma1, gamma2, gamma3 = {-(L + 2 * M) / 3:.4f}, "
      f"{-(L - M) / 6:.4f}, {-N / 6:.4f}")
print(f"four-band A', L', M', N' (hbar^2/2m) = {Ap / T:.4f}, {Lp / T:.4f}, "
      f"{Mp / T:.4f}, {Np / T:.4f}")
print(f"four-band B = {Bp:.5f} eV nm^2; error order in k = {order:.3f}")
print("bands, top energy (eV), m/m* cut, lower, upper bound, L, M, N cut:")
for row in table:
    print(f"  {row[0]:3d} {row[1]:8.2f} " + " ".join(f"{v:.5f}" for v in row[2:]))
print(f"standardized Z' of upper triplet dropped: m/m* along x {cut_x:.4f}, z {cut_z:.4f}")
print(f"cutoff {CUT_LARGE}, {len(E_big)} waves: gap {Eg_big:.5f} eV, "
      f"m/m* {inv_big:.5f}")
print(f"spin-orbit {DELTA:.2f} eV (rough, mean valence energy fixed): m*/m = {1 / inv_so:.5f}")
print(f"gap lowered {GAP_SHIFT:.2f} eV (rough, 300 K): m*/m = {1 / inv_hot:.5f}")
print(f"density {DENSITY:.0e} cm^-3: k_F = {kF:.4f} 1/nm")
print(f"E(k_F): parabolic {1e3 * parabolic:.2f} meV, full [100] "
      f"{1e3 * full100:.2f} meV, [111] {1e3 * full111:.2f} meV")
print(f"four-band error at k_F, general direction = "
      f"{1e3 * kane_error(kF * unit):.3f} meV")
print("all good")
```

Running it gives:

```
hbar^2/2m = 0.038100 eV nm^2; lattice constant = 0.60 nm
form factors |G|^2=3: sym -3.1 eV, antisym 0.9 eV
form factors |G|^2=4: sym 0.0 eV, antisym 0.7 eV
form factors |G|^2=8: sym 0.1 eV, antisym 0.0 eV
form factors |G|^2=11: sym 0.8 eV, antisym 0.1 eV
plane waves = 331, cutoff 44 (2pi/a)^2 = 183.8 eV
lowest levels (eV from valence top): G1 -10.736, G15 -0.000, G1 1.536, G15 4.534, G1 8.182, G12 8.273, G15 12.417
gap = 1.5361 eV
scrambled |2T<S|kappa_a|n>| in eV nm, rows a = x, y, z:
  0.4087  0.4803  0.4549
  0.6228  0.1725  0.4325
  0.2230  0.5867  0.4590
standardized Im 2T<S|kappa_a|X_i> in eV nm:
  0.7776  0.0000  0.0000
  0.0000  0.7776  0.0000
  0.0000  0.0000  0.7776
largest intertwining residual = 2.0e-15
null-space dimension = 1; wrong-irrep norm = 8.9e-17
P = 0.7776 eV nm, E_P = 15.870 eV
upper triplet: |P'| = 0.0443, |Q| = 0.6835 eV nm
m/m* from sum = 11.264979, from curvature = 11.264979
m*/m = 0.08877
L, M, N (hbar^2/2m) = -10.7594, -1.7614, -11.9704
same from scrambled basis = -4.2474, -7.5331, 6.2826
F, G, H1, H2 (hbar^2/2m) = -10.1046, -0.8274, -2.7273, -0.0341
gamma1, gamma2, gamma3 = 4.7607, 1.4997, 1.9951
four-band A', L', M', N' (hbar^2/2m) = 0.9336, -0.4279, -1.7614, -1.6389
four-band B = -0.01440 eV nm^2; error order in k = 3.994
bands, top energy (eV), m/m* cut, lower, upper bound, L, M, N cut:
    8     4.53 11.31427 10.98262 11.27441 -9.09081 -1.70378 -12.79459
   21    24.73 11.27881 11.26147 11.26690 -10.74663 -1.75814 -11.96432
   42    38.35 11.26705 11.26410 11.26511 -10.75729 -1.76021 -11.96864
   80    72.18 11.26520 11.26496 11.26498 -10.75913 -1.76126 -11.97027
  160   106.87 11.26498 11.26498 11.26498 -10.75936 -1.76140 -11.97036
standardized Z' of upper triplet dropped: m/m* along x 11.3143, z 11.3314
cutoff 68, 609 waves: gap 1.53612 eV, m/m* 11.26498
spin-orbit 0.10 eV (rough, mean valence energy fixed): m*/m = 0.08870
gap lowered 0.07 eV (rough, 300 K): m*/m = 0.08505
density 1e+18 cm^-3: k_F = 0.3094 1/nm
E(k_F): parabolic 41.08 meV, full [100] 40.06 meV, [111] 39.75 meV
four-band error at k_F, general direction = 0.123 meV
all good
```
